# Why the Δχ² = 1 ellipse is not a 68 percent joint region

## Definitions and conventions

A film is described by two parameters, $\theta=(\theta_1,\theta_2)$; in the example below they are a thickness and a refractive index. An instrument gives $N$ readings $y_i$, and a model predicts $f_i(\theta)$. The misfit is

$$\chi^2(\theta)=\sum_{i=1}^{N}\frac{[y_i-f_i(\theta)]^2}{\sigma_i^2}.$$

The best fit $\hat\theta$ minimises it, and $\Delta\chi^2(\theta)=\chi^2(\theta)-\chi^2_{\min}$. The true pair is $\theta^0$.

Three assumptions hold unless the text says otherwise. The reading errors are independent and Gaussian, with zero mean and known standard deviations $\sigma_i$. The model is linear in $\theta$ over the range of the fit errors. The two parameters affect the readings in different patterns, so that both can be determined.

The region $\Delta\chi^2\le c$ changes from one experiment to the next, while the truth stays fixed. Its coverage $P(c)$ is the fraction of repeated experiments in which it contains $\theta^0$, that is, in which $\Delta\chi^2(\theta^0)\le c$. "68.3 percent" stands for $\operatorname{erf}(1/\sqrt2)=0.6827$, the probability that one Gaussian variable lies within one standard deviation of its mean.

## The belief, and what is right in it

The belief is this: raising $\chi^2$ by one unit marks the one-sigma error, so the contour $\Delta\chi^2=1$ in the plane of two parameters encloses the true pair with 68.3 percent probability.

The premise is sound. The ellipse $\Delta\chi^2=1$ extends to exactly $\pm\sigma_{\theta_1}$ along one axis and $\pm\sigma_{\theta_2}$ along the other, and each of these intervals, taken alone, covers its own parameter in 68.3 percent of experiments. The conclusion does not follow, because a statement about two parameters at once is stronger than a statement about one. Both facts come out of the same quadratic form.

## The quadratic form

Divide every reading by its error. Let $A_{ij}=\sigma_i^{-1}\,\partial f_i/\partial\theta_j$ be the scaled sensitivities, and let $z_i=[y_i-f_i(\theta^0)]/\sigma_i$ be the scaled errors, which are independent standard normal variables. Since the model is linear, the vector of scaled residuals at any $\theta$ is

$$r(\theta)=z-A(\theta-\theta^0),\qquad \chi^2(\theta)=r^Tr .$$

The gradient of $\chi^2$ is $-2A^Tr$. Setting it to zero at $\hat\theta$ gives $A^TA(\hat\theta-\theta^0)=A^Tz$, or

$$\hat\theta-\theta^0=C A^Tz,\qquad C=(A^TA)^{-1}.$$

The inverse exists because the two columns of $A$ are not proportional. The covariance of $z$ is the unit matrix, so the covariance of $\hat\theta$ is $CA^T\,A\,C=C$. We write

$$C=\begin{pmatrix}\sigma_{1}^2&\rho\sigma_1\sigma_2\\ \rho\sigma_1\sigma_2&\sigma_2^2\end{pmatrix},$$

where $\sigma_1,\sigma_2$ now denote the standard errors of the parameters and $\rho$ their correlation.

Next, express the residuals from the best fit: $r(\theta)=\hat r-A(\theta-\hat\theta)$ with $\hat r=r(\hat\theta)$. Squaring gives

$$\chi^2(\theta)=\hat r^T\hat r-2(\theta-\hat\theta)^TA^T\hat r+(\theta-\hat\theta)^TA^TA(\theta-\hat\theta).$$

The first term is $\chi^2_{\min}$. The second vanishes because $A^T\hat r=0$ is the condition for the minimum. Therefore

$$\Delta\chi^2(\theta)=(\theta-\hat\theta)^TC^{-1}(\theta-\hat\theta).$$

## The joint coverage

Factor the covariance as $C=LL^T$, which is possible because $C$ is positive definite, and define $w=L^{-1}(\hat\theta-\theta^0)$. The covariance of $w$ is $L^{-1}CL^{-T}=L^{-1}LL^TL^{-T}=1$. Being linear in the Gaussian $z$, the two components of $w$ are jointly Gaussian; being uncorrelated, they are independent. With $C^{-1}=L^{-T}L^{-1}$,

$$\Delta\chi^2(\theta^0)=w^Tw=w_1^2+w_2^2 .$$

The ellipse has become a disc of radius $\sqrt c$, and the errors and their correlation have dropped out. In polar coordinates the area element is $r\,dr\,d\varphi$, so

$$P(c)=\int_0^{2\pi}\!\!d\varphi\int_0^{\sqrt c}\frac{e^{-r^2/2}}{2\pi}\,r\,dr=\Big[-e^{-r^2/2}\Big]_0^{\sqrt c}=1-e^{-c/2}.$$

For the contour in question,

$$P(1)=1-e^{-1/2}=1-0.6065=0.3935 .$$

The one-unit contour misses the true pair in about six experiments out of ten. Solving for $c$ gives $c=-2\ln(1-P)$, and for 68.27 percent

$$c=-2\ln(0.3173)=2.30 .$$

The same formula gives $c=5.99$ for 95 percent.

With a flat prior, the posterior density of $\theta$ is proportional to $e^{-\chi^2/2}$, hence to $e^{-\Delta\chi^2/2}$. This is the same Gaussian centred on $\hat\theta$, so in the linear model the two percentages also hold as posterior probabilities.

## Where the one unit belongs

Let $u=(\theta_1-\hat\theta_1)/\sigma_1$ and $v=(\theta_2-\hat\theta_2)/\sigma_2$. Inverting the $2\times2$ matrix $C$ gives

$$\Delta\chi^2=\frac{u^2-2\rho uv+v^2}{1-\rho^2}=u^2+\frac{(v-\rho u)^2}{1-\rho^2}.$$

The second form follows from $v^2-2\rho uv=(v-\rho u)^2-\rho^2u^2$. Now hold $\theta_1$ at a chosen value and refit $\theta_2$. The square vanishes at $v=\rho u$, leaving

$$\min_{\theta_2}\Delta\chi^2=u^2 .$$

So a rise of one unit, with the other parameter refitted, marks $\theta_1=\hat\theta_1\pm\sigma_1$. In the plane, the statement $|u|\le1$ is an infinite strip that leaves $\theta_2$ free. The strip holds 68.3 percent. The ellipse touches both its edges but also restricts $\theta_2$, and it keeps only $0.3935/0.6827=58$ percent of the strip's content. The belief assigns the probability of the strip to the ellipse inside it.

The area of the ellipse follows from the same form. Put $v=\rho u+\sqrt{1-\rho^2}\,t$; then $\Delta\chi^2=u^2+t^2$, and the region is a disc of area $\pi c$ in the $(u,t)$ plane. Restoring the factors $\sqrt{1-\rho^2}$, $\sigma_1$ and $\sigma_2$ gives

$$\text{area}=\pi c\,\sigma_1\sigma_2\sqrt{1-\rho^2}.$$

At fixed $C$, the 68.3 percent region has 2.30 times the area of the one-unit ellipse.

## A film of barium titanate

Take a transparent, c-oriented BaTiO3 film on MgO, measured by reflectance at normal incidence. The parameters are the thickness $d$ and the index $n$ at 633 nm. With $\beta=2\pi n_fd/\lambda$, the reflectance is

$$R=\left|\frac{r_{01}+r_{12}e^{2i\beta}}{1+r_{01}r_{12}e^{2i\beta}}\right|^2,\quad r_{01}=\frac{1-n_f}{1+n_f},\quad r_{12}=\frac{n_f-n_s}{n_f+n_s}.$$

Here $n_f(\lambda)=n+B[\lambda^{-2}-(633\ \text{nm})^{-2}]$ with $B=0.040\ \mu\text{m}^2$ held fixed. The substrate index $n_s$ is 1.735 at 633 nm and has the same form of dispersion with coefficient $0.005\ \mu\text{m}^2$. The true values are set to $d=150$ nm and $n=2.350$. There are 19 readings from 450 to 900 nm, each with a noise of 0.0020 in $R$. The back of the substrate is taken as roughened, so that it returns no light.

The sensitivities at the true film give

$$\sigma_d=0.229\ \text{nm},\qquad \sigma_n=0.00265,\qquad \rho=-0.79 .$$

The correlation is negative. The phase $\beta$ contains the product of index and thickness, so a thicker film can be partly imitated by one of higher index, and a fit that errs upward in $d$ tends to err downward in $n$. The imitation is incomplete, because the index also changes the reflection at each interface.

In 200,000 simulated experiments with the linear model, the contour $\Delta\chi^2=1$ contained the true pair in 39.3 percent of cases and the 2.30 contour in 68.2 percent. The interval $\hat d\pm\sigma_d$ contained the true thickness in 68.1 percent. The sampling error of these fractions is about 0.1 percentage point.

One run shows how the pair can escape. It is the twelfth, selected as the first in which the truth lies between the two contours. The fit gave $\hat d=149.986$ nm and $\hat n=2.34828$. The truth is displaced from it by

$$u=\frac{0.014}{0.2289}=0.06,\qquad v=\frac{0.00172}{0.00265}=0.65 .$$

Each parameter is well within its own one-sigma interval. Yet

$$\Delta\chi^2=\frac{0.06^2+2(0.79)(0.06)(0.65)+0.65^2}{1-0.79^2}\approx1.3,$$

and the full reflectance model gives 1.31. At $u=0$ the one-unit ellipse reaches only to $|v|=\sqrt{1-\rho^2}=0.61$, and with the negative correlation a small positive $u$ lowers the upper limit slightly further. The value $v=0.65$ lies beyond it.

## Three substitutes that also fail

**The box.** One may require both parameters to lie within their one-sigma intervals. This rectangle contains the ellipse and covers more, but its content depends on $\rho$. For $\rho=0$ the two conditions are independent, and it covers $0.6827^2=46.6$ percent. As $|\rho|\to1$ the two conditions become the same, and the coverage tends to 68.3 percent. For the present film it is 55.8 percent.

**The slice.** One may freeze $n$ at $\hat n$ and move $d$ until $\chi^2$ has risen by one. Setting $v=0$ gives $u^2=1-\rho^2$, so the half-width is $\sigma_d\sqrt{1-\rho^2}=0.14$ nm. An interval of this half-width around $\hat d$ covers the true thickness in only 46 percent of experiments. The width would be right if $n$ were truly known: a fit of $d$ alone has variance $1/(A^TA)_{11}=1/(C^{-1})_{11}=\sigma_d^2(1-\rho^2)$. That fit, however, is centred on a different estimate.

**The wide projection.** One may take the correct joint ellipse and read the error of a single parameter from its extent. This gives $\sqrt{2.30}\,\sigma_d=1.52\,\sigma_d=0.35$ nm, an interval that covers the thickness in 87 percent of experiments. It is too wide for a 68 percent statement about one parameter, just as the one-unit ellipse is too small for a statement about two.

## When 2.30 is itself not enough

**Unknown noise.** Suppose all readings share one unknown noise level, estimated from the scatter about the fit. The region is then $\Delta\chi^2\le c\,\chi^2_{\min}/\nu$ with $\nu=N-2$; the unknown level cancels from this condition. The residual $\hat r$ is the part of $z$ perpendicular to the columns of $A$. Hence $W=\chi^2_{\min}$ is a sum of $\nu$ squared standard normal variables, independent of $\hat\theta$. At given $W$ the coverage is $1-e^{-cW/2\nu}$. For one standard normal variable $x$,

$$\langle e^{-tx^2}\rangle=\int\frac{e^{-(1+2t)x^2/2}}{\sqrt{2\pi}}\,dx=(1+2t)^{-1/2}.$$

With $t=c/2\nu$ and $\nu$ such factors, the average coverage is

$$P=1-\left(1+\frac c\nu\right)^{-\nu/2}.$$

For $\nu\to\infty$ this returns to $1-e^{-c/2}$. For the 19 readings here, $\nu=17$: the value 2.30 covers 66 percent, and 68.3 percent needs $c=\nu[(1-P)^{-2/\nu}-1]=2.46$.

**Curvature.** Reflectance is not linear in $d$ and $n$. In 20,000 complete nonlinear refits, the two contours covered 38.7 and 68.2 percent; the linear model with the same noise gave 38.7 and 68.1 percent. Curvature is thus negligible for this film and this noise. The refits started at the true film, so they do not search for a wrong interference order. On a grid of thicknesses from 50 to 300 nm in steps of 1 nm and indices from 2.10 to 2.70 in steps of 0.01, the smallest noise-free $\chi^2$ at least 11 nm from the true thickness was about 2060. That point lies at the edge of the excluded band, on the flank of the main minimum; every other point searched is higher, so no other order competes there.

**Systematic errors.** If the readings contain an offset $\delta_i$ that the model ignores, the fit shifts on average by $b=CA^T(\delta/\sigma)$. The mean of $w$ moves from zero to $L^{-1}b$, at a squared distance $\lambda=b^TC^{-1}b$. The coverage is then the content of a disc whose centre lies off the peak of the Gaussian. Compared with the centred disc, it gives up a crescent of points within $\sqrt c$ of the peak and gains a crescent of equal area farther out, where the density is lower. Unless $b=0$, the coverage must fall.

## The real film

The thickness, the indices and their dispersion are rough values chosen for the example, not data for a real film; the dispersion coefficients of bulk BaTiO3 and MgO are larger, near $0.06$ and $0.007\ \mu\text{m}^2$. A real measurement can also break the assumption that all errors are random. Suppose all measured reflectances are 0.3 percent too high, a chosen size. The fit then shifts by $-0.185$ nm and $+0.00288$, or $-0.81$ and $+1.09$ standard errors, and

$$\lambda=\frac{0.81^2-2(0.79)(0.81)(1.09)+1.09^2}{1-0.79^2}\approx1.2 .$$

The 2.30 contour now covers 49 percent instead of 68. Other assumed imperfections act similarly when applied singly: a 5 percent error in the film's dispersion coefficient leaves 52 percent, an ignored rough layer of 1 nm, modelled as a Bruggeman mixture of half film and half air, with the film thickness counted to the middle of that layer, leaves 53 percent, and 5 percent of a-domains, with a birefringence of $-0.05$, leaves 58 percent (they lower the index seen by unpolarised light by $0.00125$, while the true value is still counted as that of the c-domains). Eight such effects together, with the signs chosen for them, leave 30 percent; the numerical output lists them all. These figures depend on the assumed sizes, signs and models. Reversing the signs of the scale, film-dispersion and substrate-index errors moves the combined figure between a few percent and about 50 percent. The roughness figure depends on the mixing rule: for the same 1 nm layer, a plain average of the permittivities leaves 68 percent and the two-dimensional Bruggeman rule 38 percent. Under each of these rules a rougher film fares worse than the 1 nm case.

The film's dispersion needs particular care. In the linear model $\lambda$ grows as the square of the error in the coefficient, so an error of 20 percent instead of 5 would give $\lambda\approx16$, and the 2.30 contour would almost never contain the true pair. A coefficient that is not well known should be fitted as a third parameter. The value 2.30 still applies to the pair $(d,n)$ if the third parameter is refitted at every point of the plane, but the standard errors must be computed anew.

The standard error of 0.23 nm is therefore a statement about noise alone. When noise of known size does dominate and the model is nearly linear, the choice of contour depends on the claim being made: one unit, with the other parameter refitted, for the thickness or the index separately, and 2.30 units for the two together.

## Numbers as computed

```
film: d = 150.0 nm, n(633 nm) = 2.350
film dispersion coefficient = 0.040 um^2
substrate: n = 1.735, dispersion 0.005 um^2
readings: 19, 450 to 900 nm
noise of R = 0.0020; R from 0.0719 to 0.2931
sigma_d = 0.2289 nm, sigma_n = 0.00265
correlation rho = -0.7895
one-sigma probability = 68.27 %
joint coverage, c = 1: 39.35 %
c for 68.27 % joint: 2.2957
joint coverage, c = 2.30: 68.34 %
c for 95 % joint: 5.991
grid sums: 39.35 %, 68.27 %
linear simulations: 200000
counted, c = 1: 39.25 %; c = 2.30: 68.15 %
counted, d alone within 1 sigma: 68.13 %
chi2 rise at d + sigma_d, n refitted: 1.0000
slice half-width in d, n frozen: 0.1405 nm
coverage of d by that slice: 46.06 %
box of both 1-sigma intervals: 55.77 %
box counted: 55.72 %; if rho = 0: 46.61 %
2.30 ellipse half-widths: 0.3469 nm, 0.00401
that is 1.5152 sigma; covers one: 87.03 %
ellipse area, c = 1: 1.168e-03 nm
ellipse area, c = 2.30: 2.681e-03 nm
noise estimated, dof = 17: c = 2.30 covers 65.93 %
noise estimated: c needed = 2.4580
nonlinear refits: 20000
nonlinear, c = 1: 38.68 %; c = 2.30: 68.16 %
same noise, linear: 38.66 %, 68.14 %
selected run: number 12
its fit: d = 149.986 nm, n = 2.34828
its chi2_min = 15.570, rise at truth = 1.310
least noise-free chi2 beyond 10 nm from d: 2059.7
neglected effect: shift d (nm), shift n, lam, 2.30 coverage
reflectance scale +0.3 %: -0.185, +0.00288, 1.192, 49.2 %
stray light +0.0005: -0.151, +0.00227, 0.740, 55.8 %
film dispersion +5 %: -0.112, +0.00246, 1.019, 51.7 %
substrate index +0.002: +0.058, -0.00096, 0.136, 65.8 %
film extinction 0.001: +0.087, -0.00111, 0.182, 65.0 %
rough layer 1 nm: -0.118, -0.00023, 0.916, 53.2 %
5 % a-domains, dn=-0.05: +0.000, -0.00125, 0.592, 58.2 %
bandwidth 3 nm rms: +0.034, -0.00037, 0.023, 67.8 %
all eight, these signs: -0.388, +0.00369, 2.874, 30.2 %
```
